# Extrapolating Domain-Wall Creep from Two Measured Speeds

**Problem.** A domain wall in an ultrathin film with perpendicular magnetization moves at $v_1=10^{-9}$ m/s in a field $B_1=1$ mT and at $v_2=10^{-3}$ m/s in $B_2=16$ mT. Both speeds are measured at 300 K. What speed does thermally activated creep predict at $B_3=81$ mT, and what must hold for the prediction to be trusted?

Here $B$ is the applied field times the vacuum permeability. The film has thickness $t$ and saturation magnetization $M$, and the wall has energy $\gamma$ per unit length.

## A tempting solution

Reversing an area $A$ of the film lowers its energy by $2MtBA$. Suppose the wall advances by forming small reversed discs of radius $R$. Each disc costs its perimeter and gains its area:

$$E(R)=2\pi\gamma R-2\pi MtB\,R^2 .$$

Setting $dE/dR=0$ gives $R=\gamma/(2MtB)$. Substitution gives the barrier

$$E^*=\frac{\pi\gamma^2}{2MtB}\propto\frac1B .$$

With Arrhenius activation, $\log_{10}v$ is then linear in $1/B$. Between 1 and 16 mT it rises by 6 while $1/B$ falls by $15/16$, so

$$\log_{10}v_3=-3+6\,\frac{1/16-1/81}{15/16}=-2.68,$$

or $v_3\approx0.0021$ m/s.

## Where it fails

The arithmetic is right, and the line passes through both data points. That is no support, because two constants can be fitted to two speeds for any assumed exponent.

The fault is the energy cost. A disc far from any wall must create its whole perimeter. An existing wall that bulges forward replaces old wall by new, and pays only for the extra length. For a bulge $y=u\sin(\pi s/L)$ with small slope, that extra length is

$$\int_0^L\frac12\left(\frac{dy}{ds}\right)^2ds=\frac12\,\frac{\pi^2u^2}{L^2}\,\frac L2=\frac{\pi^2u^2}{4L}.$$

In a uniform film this cost can be made as small as desired by taking $L$ large. What holds the wall back is disorder, which the disc argument omits.

## The right solution

**How rough is the wall?** Take disorder that acts as a random energy $V(x,s)$ per unit length of wall, with short-range correlations. Here $s$ runs along the wall and $x$ is its displacement. Let $Z(x,s)$ be the summed Boltzmann weight of all wall shapes ending at $(x,s)$. For small slopes the energy is $\int[\tfrac{\gamma}{2}(dx/ds)^2+V]\,ds$, so $Z$ obeys a diffusion equation:

$$\partial_sZ=\frac{kT}{2\gamma}\,\partial_x^2Z-\frac{V}{kT}Z .$$

Put $Z=e^{-G/kT}$. Then $\partial_sZ=-Z\,\partial_sG/kT$ and $\partial_x^2Z=Z[-\partial_x^2G/kT+(\partial_xG)^2/(kT)^2]$, which gives

$$\partial_sG=\nu\,\partial_x^2G-\frac{1}{2\gamma}(\partial_xG)^2+V,\qquad \nu=\frac{kT}{2\gamma}.$$

First drop the quadratic term. If $V$ is white noise of strength $\Delta$, each Fourier mode obeys

$$\frac{d}{ds}\langle|G_q|^2\rangle=-2\nu q^2\langle|G_q|^2\rangle+\Delta ,$$

so its steady value is $\Delta/(2\nu q^2)$. The slope $\partial_xG$ therefore has a flat spectrum. Thus $G$ is a random walk in $x$, and its typical change over a distance $u$ grows as $u^{1/2}$.

The quadratic term does not alter this steady state. To see why, use a periodic lattice in $x$ with slopes $a=G_{i+1}-G_i$ and $b=G_i-G_{i-1}$, and represent $(\partial_xG)^2$ by $(a^2+ab+b^2)/3$. Without the quadratic term, the steady weight is Gaussian in the slopes: its logarithm is a constant minus a positive multiple of $\sum a^2$. The quadratic term changes $\sum a^2$ at a rate proportional to

$$\sum_i(a^2+ab+b^2)(a-b)=\sum_i(a^3-b^3)=0 .$$

It also does not compress the space of configurations: the derivative of $a^2+ab+b^2$ with respect to $G_i$ is $b-a$, which sums to zero. The Gaussian weight is preserved.

A segment of length $L$ wanders until the disorder gain, of order $u^{1/2}$, is matched by the elastic cost, of order $u^2/L$. This scaling balance gives

$$u^{3/2}\sim L\;\Rightarrow\;u\sim L^{2/3},\qquad \text{energy fluctuation}\sim u^{1/2}\sim L^{1/3}.$$

A lattice simulation tested these exponents. It found the best directed paths through independent, exponentially distributed site energies, with 2000 samples and lengths from 64 to 512 steps. The fitted exponents were 0.684 for the wandering and 0.355 for the energy. Both lie slightly above $2/3$ and $1/3$, within the allowed difference of 0.05. Finite length and sampling noise may account for the excess, but the simulation does not separate them.

**The barrier.** Assume that the barrier between neighbouring favourable positions scales like the energy fluctuation. The field gain scales as $BLu\sim BL^{5/3}$. With positive constants $a$ and $h$ (this $a$ is no longer a slope),

$$F(L)=aL^{1/3}-hBL^{5/3}.$$

Short segments meet a rising barrier, while long ones are pulled forward by the field. The bottleneck is the maximum:

$$\frac a3L^{-2/3}=\frac53hBL^{2/3}\;\Rightarrow\;L^*=\left(\frac{a}{5hB}\right)^{3/4}.$$

At this length $hBL^{*4/3}=a/5$, so

$$F^*=L^{*1/3}\left(a-\frac a5\right)=\frac{4a}{5}\left(\frac{a}{5hB}\right)^{1/4}\propto B^{-1/4}.$$

Arrhenius activation with a field-independent prefactor then gives the creep law

$$\ln v=\ln v_0-C\,B^{-1/4}.$$

**The extrapolation.** The fields 1, 16 and 81 mT are fourth powers of 1, 2 and 3, so $B^{-1/4}$ equals $1$, $1/2$ and $1/3$ in mT$^{-1/4}$. Since

$$\frac13=\frac43\cdot\frac12-\frac13\cdot1,$$

and the weights $4/3$ and $-1/3$ add to one, the constant $\ln v_0$ is reproduced too. The same combination therefore holds for the logarithms:

$$\ln v_3=\frac43\ln v_2-\frac13\ln v_1,\qquad v_3=\frac{v_2^{4/3}}{v_1^{1/3}}=\frac{10^{-4}}{10^{-3}}=0.1\ \text{m/s}.$$

Written as a line, the fit is $\log_{10}v=3-12\,B^{-1/4}$, with $v$ in m/s and $B$ in mT. In natural logarithms $C=27.63$ mT$^{1/4}$. The intercept $v_0=1000$ m/s is a fit constant reached formally at infinite field, far outside the creep regime; it is not a wall speed.

The wall needs 1000 s to cover a micrometre at 1 mT, and would need $10^{-5}$ s at 81 mT.

## When the answer can be trusted

**The depinning field must exceed 81 mT.** Creep ends near the field $B_d$ at which the wall can move without thermal help. A convenient form lets the barrier vanish there:

$$v=v_d\exp\left\{-\frac{T_d}{T}\left[\left(\frac{B_d}{B}\right)^{1/4}-1\right]\right\}.$$

Comparison with the creep law gives $C=(T_d/T)B_d^{1/4}$ and $v_0=v_de^{T_d/T}$. The field dependence is unchanged, so the prediction does not depend on $B_d$ as long as $B_d>81$ mT.

For a rough $B_d=150$ mT, the data imply $T_d/T=7.9$ and $v_d=0.37$ m/s. The remaining barrier, $\ln(v_d/v)$ in units of $kT$, is 19.7 at 1 mT, 5.9 at 16 mT and 1.3 at 81 mT. The last value is too small for Arrhenius activation to be well justified. The extrapolation therefore assumes that the creep form persists to about half the depinning field, where the barrier is barely above $kT$.

If depinning occurred at 50 mT instead, the creep line could be followed only to that field, where it gives 0.031 m/s. With speed rising with field, this would be a lower bound at 81 mT, not a prediction.

**The prefactor must not depend on field.** If it varies as $B^p$, the extrapolation rule applies to $v/B^p$. The result is multiplied by

$$\left(\frac{B_3B_1^{1/3}}{B_2^{4/3}}\right)^p=\left(\frac{81}{16^{4/3}}\right)^p\approx2.0^p .$$

The prediction is thus 0.05 m/s for $p=-1$ and 0.20 m/s for $p=1$. Changing the creep exponent to 0.20 or 0.30 with a constant prefactor gives 0.17 or 0.06 m/s. A measurement at 81 mT could distinguish the one-quarter law from the disc model's 0.0021 m/s provided the prefactor depends only weakly on field: with a prefactor $B^p$ the disc model gives 0.009 m/s for $p=1$, but 0.04 m/s for $p=2$ and 0.1 m/s for $p\approx2.6$. One more speed would not separate a modest change of exponent from a field-dependent prefactor.

**The input data must be sound.** The powers $4/3$ and $-1/3$ show how errors spread. Doubling $v_2$ alone raises the prediction to 0.25 m/s; doubling $v_1$ alone lowers it to 0.079 m/s. If all three true fields are 0.1 mT above their nominal values, the prediction becomes 0.12 m/s, mainly because the offset is a tenth of the lowest field.

Temperature matters most where the barrier is high. With $v_d$, $T_d$ and $B_d$ held fixed, 10 K of warming multiplies the speed by 1.89 at 1 mT but by only 1.04 at 81 mT.

**The track must be wide enough.** The hopping length grows as $B^{-3/4}$ when the field is lowered. Taking it to be a rough 40 nm at depinning gives

$$L^*\approx40\ \text{nm}\left(\frac{150\ \text{mT}}{B}\right)^{3/4},$$

or 1714, 214 and 63 nm at the three fields. On a track of width $w=500$ nm, the segment needed at 1 mT does not fit. Cap $L$ at $w$ and write $r=w/L^*=0.29$. Since $hB=a/(5L^{*4/3})$,

$$\frac{F(w)}{F^*}=\frac54\left(r^{1/3}-\frac{r^{5/3}}5\right)=0.80 .$$

The scaling barrier $C B^{-1/4}$ is 27.6 $kT$ at 1 mT, so losing a fifth of it raises the speed by a factor of about 270. The other two hopping lengths still fit. If the wide-film speed at 1 mT were replaced by this narrow-track speed, the extrapolation would give $0.1/274^{1/3}\approx0.015$ m/s, too low by a factor of about 6.5. The formula counts forward hops only. The field gain of the capped segment, $CB^{-1/4}r^{5/3}/4$, is only about 0.9 $kT$, so backward hops matter: they lower the net factor to about 230, and to about 7000 in the doubled-$L^*$ case below. These figures are only illustrative, because unknown constants of order one in $L^*$ enter an exponential: with $L^*$ twice as large, the same formula gives a speed factor above 10 000 instead of 270.

## Comparison with real films and tracks

The chosen depinning field and pinning length are rough values for ultrathin perpendicular ferromagnetic films, a class in which one-quarter creep has been observed. The value $v_d=0.37$ m/s is inferred from the two given speeds and the chosen depinning field; it is not an independent measurement. It is also low. With a rough flow mobility of 0.3 m/s per mT, an unpinned wall would move at 45 m/s in 150 mT, about 120 times faster than $v_d$. At the depinning field, thermal motion would be expected to bring the wall much closer to its flow speed. The two given speeds and these rough film values therefore probably do not describe one ordinary film: the numbers illustrate the extrapolation, not a particular material.

A racetrack device, which moves walls along a narrow strip, can break the wide-film assumption: the estimate above suggests that a track 500 nm wide may already spoil the extrapolation. Rough edges can add pinning that this model omits. If the wall is driven by current, the force on it need not be equivalent to a field. The value 0.1 m/s is therefore a prediction for field-driven creep in a wide film, under the conditions above. The numerical output lists the values used.

## Numbers as computed

```
Path roughness exponent, simulated: 0.684
Path energy exponent, simulated: 0.355
Barrier exponent in field: -0.2500
Segment length exponent in field: -0.7500
Input speed at 1 mT: 1.0e-09 m/s
Input speed at 16 mT: 1.0e-03 m/s
B^(-1/4) at 1 mT: 1.0000 mT^(-1/4)
B^(-1/4) at 16 mT: 0.5000 mT^(-1/4)
B^(-1/4) at 81 mT: 0.3333 mT^(-1/4)
Slope C, natural log: 27.631 mT^(1/4)
Slope, decades: 12.000 mT^(1/4)
Fit constant v0: 1000.0 m/s
Speed at 81 mT, numerical barrier: 0.10000 m/s
Speed at 81 mT, closed form: 0.10000 m/s
Time for 1 micrometre at 1 mT: 1e+03 s
Time for 1 micrometre at 16 mT: 0.001 s
Time for 1 micrometre at 81 mT: 1e-05 s
Film temperature: 300 K
Depinning field, rough: 150 mT
Speed at depinning field: 0.372 m/s
Td/T: 7.895
Pinning energy k*Td: 0.204 eV
Net barrier at 1 mT: 19.74 kT
Net barrier at 16 mT: 5.92 kT
Net barrier at 81 mT: 1.31 kT
81 mT speed if exponent 0.20: 0.1749 m/s
81 mT speed if exponent 0.30: 0.0605 m/s
81 mT speed if exponent 0.50: 0.0129 m/s
81 mT speed if exponent 1.00: 0.0021 m/s
81 mT speed if prefactor ~ B^(-1): 0.0498 m/s
81 mT speed if prefactor ~ B^(1): 0.2009 m/s
81 mT speed with +0.1 mT offset: 0.1222 m/s
81 mT speed if 1 mT speed doubled: 0.0794 m/s
81 mT speed if 16 mT speed doubled: 0.2520 m/s
Speed factor for +10 K at 1 mT: 1.890
Speed factor for +10 K at 81 mT: 1.043
Flow mobility, rough: 0.3 m/s per mT
Flow speed at 81 mT: 24.3 m/s
Speed loss from flow drag: 0.41 %
Creep speed at 50 mT: 0.0307 m/s
Pinning length, rough: 40 nm
Hopping length at 1 mT: 1714 nm
Hopping length at 16 mT: 214 nm
Hopping length at 81 mT: 63 nm
Narrow track width: 500 nm
Narrow/wide barrier ratio at 1 mT: 0.797
Narrow-track speed factor at 1 mT: 274
81 mT prediction from narrow data: 0.0154 m/s
```
